# Shortest Two-Oxide Supercycle for a Target Metal Fraction by Stern-Brocot Search

## The result

A film is grown by repeating a supercycle of $m$ cycles of oxide A and $n$ cycles of oxide B, with $m,n\ge 1$. One cycle of A deposits $a$ metal atoms per unit area and one cycle of B deposits $b$, whatever surface lies underneath. The predicted metal fraction of B is then

$$x(m,n)=\frac{nb}{ma+nb}. \qquad (1)$$

Let the target be $x_*$ and the tolerance $\delta>0$, with $0<x_*-\delta$ and $x_*+\delta<1$. The shortest supercycle with $|x-x_*|\le\delta$ is found as follows. Convert the tolerance into a window for the cycle ratio $r=n/m$,

$$r_{\rm lo}=\frac ab\,\frac{x_*-\delta}{1-x_*+\delta},\qquad r_{\rm hi}=\frac ab\,\frac{x_*+\delta}{1-x_*-\delta}. \qquad (2)$$

Start with the fences $0/1$ and $1/0$, the second standing for infinity. Form the mediant of the fences by adding numerators and adding denominators. If it lies below the window, it replaces the lower fence; if above, the upper fence. The first mediant inside the window gives $n/m$.

This pair is the only one of minimum total length $m+n$. It also has the smallest $m$ and the smallest $n$ of all acceptable pairs. The guarantee rests on the composition depending on the ratio alone; surface-dependent growth can break it, as shown below.

## What goes wrong with simpler choices

The example is a zirconium-rich hafnium-zirconium oxide film about 10 nm thick. A is HfO$_2$, B is ZrO$_2$, and the target is $x_*=0.60$ with $\delta=0.01$. All fractions count metal atoms only; oxygen is left out.

For an oxide with one metal atom per formula unit, growth per cycle $g$, film density $\rho$ and molar mass $M$, the number of metal atoms per volume is $\rho N_A/M$. Multiplication by the thickness added in one cycle gives the number per area, $g\rho N_A/M$. The rough inputs are 0.100 nm per cycle and 9.3 g/cm$^3$ for HfO$_2$, and 0.085 nm per cycle and 5.6 g/cm$^3$ for ZrO$_2$. The metal densities are 26.608 and 27.368 nm$^{-3}$, so

$$a=0.100\times26.608=2.661\ {\rm nm^{-2}},\qquad b=0.085\times27.368=2.326\ {\rm nm^{-2}},$$

and $a/b=1.1438$.

The first simple choice is to set the fraction of cycles equal to the fraction of metal: two HfO$_2$ cycles and three ZrO$_2$ cycles. Equation (1) gives $x=0.567$, outside the tolerance, because a ZrO$_2$ cycle brings fewer metal atoms than an HfO$_2$ cycle.

The second choice corrects for this. Solve (1) for the ratio: multiplying by the denominator gives $x(ma+nb)=nb$, hence $xma=(1-x)nb$, and

$$r=\frac nm=\frac ab\,\frac{x}{1-x}. \qquad (3)$$

At the target $r=1.716$. Rounded to one decimal this is $17/10$, whose composition is acceptable but which needs 27 cycles. Its thickness is $10\times0.100+17\times0.085=2.445$ nm, so a 10 nm film holds only about four repeats.

The third choice uses the tolerance instead of rounding. Since

$$\frac{dx}{dr}=\frac{d}{dr}\frac{rb}{a+rb}=\frac{b(a+rb)-rb\,b}{(a+rb)^2}=\frac{ab}{(a+rb)^2}>0,$$

the composition rises with $r$, and the composition interval maps onto one closed ratio interval. Its ends are (3) evaluated at $x_*\mp\delta$, which is (2):

$$r_{\rm lo}=1.1438\times\frac{0.59}{0.41}=1.646,\qquad r_{\rm hi}=1.1438\times\frac{0.61}{0.39}=1.789.$$

Ordinary bisection between 1 and 2 tries $3/2$, which is too low, and then $7/4$, which is accepted. That recipe has 11 cycles. It is still not the shortest, because a midpoint halves the distance on the number line without regard to the size of the integers. The search needs a dividing point that is the simplest fraction in the gap.

## Why the mediant is the right dividing point

Write the fences as $p/q<p'/q'$. The initial values $p/q=0/1$ and $p'/q'=1/0$ satisfy

$$p'q-pq'=1. \qquad (4)$$

This relation survives every move. If the mediant becomes the upper fence, the new left-hand side is

$$(p+p')q-p(q+q')=p'q-pq'=1.$$

If it becomes the lower fence, it is

$$p'(q+q')-(p+p')q'=p'q-pq'=1.$$

These two identities also show that the mediant lies strictly between the fences. Its numerator and denominator have no common factor greater than one, since such a factor would divide 1.

Now take any ratio $n/m$ of positive integers strictly between the fences. Define

$$u=p'm-q'n,\qquad v=qn-pm. \qquad (5)$$

The condition $n/m<p'/q'$ means $u>0$; this includes the initial upper fence, for which $u=m$. The condition $n/m>p/q$ means $v>0$. Both are integers, so $u\ge1$ and $v\ge1$. To recover $n$ and $m$, combine the definitions:

$$pu+p'v=pp'm-pq'n+p'qn-p'pm=(p'q-pq')n=n,$$

$$qu+q'v=qp'm-qq'n+q'qn-q'pm=(p'q-pq')m=m.$$

The fence entries are nonnegative, so putting in the least values of $u$ and $v$ gives

$$n\ge p+p',\qquad m\ge q+q'. \qquad (6)$$

Every fraction in the gap therefore has at least the numerator and at least the denominator of the mediant. This is the property that the midpoint lacks.

The window starts between the fences. A mediant that is rejected as too low lies below the whole window, so making it the lower fence discards no acceptable ratio; the same holds on the other side. When a mediant first falls inside the window, (6) applies to every acceptable pair. None has a smaller $n$ or a smaller $m$. A pair with the same total must have both equal, so the shortest pair is unique.

The separate minima have a practical consequence. If the two kinds of cycle take times $\tau_A$ and $\tau_B$, the supercycle time $m\tau_A+n\tau_B$ is also the least possible. The same holds for the predicted thickness $mg_A+ng_B$, and for any other sum with positive weights. No second search is needed when the cycle times differ.

## How long the search and the recipe can be

A window of positive width contains a rational number, so an acceptable pair exists. By (6), no mediant visited can have a larger total than that pair. Each rejection raises the mediant's total by the total $p+q$ or $p'+q'$ of the fence that is kept, which is at least one. The search must therefore stop. The first mediant, $1/1$, has total 2, so the $k$-th has total at least $k+1$. The number of mediants visited is at most $m+n-1$, where $m$ and $n$ belong to the final recipe.

A bound on the recipe itself follows from the fraction of cycles that are B,

$$y=\frac{n}{m+n}=\frac{r}{1+r}.$$

Let $w=y_{\rm hi}-y_{\rm lo}$ be the width of the window in $y$. The multiples of $1/N$ are spaced by $1/N$. If $N\ge1/w$, the spacing does not exceed the width, and the closed window contains some $j/N$. Because the window lies strictly between 0 and 1, both $j$ and $N-j$ are positive, so this is a usable supercycle of $N$ cycles. Hence

$$m+n\le\left\lceil\frac1w\right\rceil. \qquad (7)$$

For small $\delta$ the width follows from differentiating the logarithm of (3). Since $r=y/(1-y)$,

$$\frac{dr}{r}=\frac{dy}{y(1-y)}=\frac{dx}{x(1-x)},\qquad w\simeq2\delta\,\frac{y(1-y)}{x_*(1-x_*)}.$$

The guaranteed length thus grows as $1/\delta$. In the example $w=0.0194$ and the bound is 52 cycles, far above the recipe found below.

For a dilute film the walk can be long. Suppose $r_{\rm hi}<1$ and the window contains a reciprocal $1/k$. The walk then visits $1/1,1/2,1/3,\ldots$ and stops at the first reciprocal inside: one B cycle and $m=\lceil1/r_{\rm hi}\rceil$ A cycles. It visits $m$ mediants, which equals $m+n-1$, so the bound on the number of visits is attained.

Such a run can be jumped. If the lower fence stays in place while the upper one is replaced repeatedly, the $k$-th mediant is $(kp+p')/(kq+q')$. It has stopped being too high when $kp+p'\le r_{\rm hi}(kq+q')$. Collecting the terms in $k$ gives

$$k\ge\frac{p'-r_{\rm hi}q'}{r_{\rm hi}q-p}.$$

Numerator and denominator are positive because the fences lie outside the window. The smallest such integer $k$ replaces the whole run by one division. The other direction works in the same way with $r_{\rm lo}$.

The comparisons should use exact fractions made from the decimal inputs, so that a ratio at the edge of the window is not misjudged by rounding. With $\delta=0$ the window is a single point; the walk reaches it if it is rational and never ends if it is irrational. This is why a positive tolerance belongs to the statement.

## The recipe

The walk for the example visits four ratios:

- $1/1$ gives $x=0.466$: too little Zr.
- $2/1$ gives $x=0.636$: too much Zr.
- $3/2$ gives $x=0.567$: too little Zr.
- $5/3$ gives $x=0.593$: accepted.

The recipe is three HfO$_2$ cycles and five ZrO$_2$ cycles, eight in all. Directly from (1),

$$x=\frac{5\times2.3263}{3\times2.6608+5\times2.3263}=\frac{11.63}{19.61}=0.593.$$

The deviation from the target is $-0.007$. The search does not look for the closest composition; it accepts any point of the window and spends the freedom on length.

Tightening the tolerance to 0.005 gives 4 HfO$_2$ and 7 ZrO$_2$ cycles, and 0.002 gives 7 and 12. At 0.0001 the answer is 74 and 127, a supercycle of 201 cycles. That is longer than the whole 10 nm film, so the last recipe has no use here.

The walk was also tested against exhaustive searches that count atoms for every pair in order of total length. In 100 random cases, with $a$ and $b$ between 0.6 and 3.0 in common units, targets between 0.08 and 0.92 and tolerances between 0.004 and 0.040, both methods gave the same unique shortest pair. The bounds on the recipe length and on the number of mediants visited held, and none of 4166 acceptable pairs examined had a smaller $m$ or $n$.

## Leaving room for calibration error

The atoms per cycle are known only to some accuracy. Equation (3) can be written as

$$\ln\frac{x}{1-x}=\ln r+\ln\frac ba.$$

At fixed recipe, differentiation gives

$$dx=x(1-x)\,d\ln\frac ba. \qquad (8)$$

If the true $b/a$ is 5% above the assumed value, the estimate is $0.2413\times\ln1.05=0.0118$; recomputing (1) gives 0.0117. The film then has $x=0.605$ and remains acceptable, because the recipe started on the low side.

An error of the other sign is less harmless. A factor $k$ on $b/a$ acts on the composition like a factor $k$ on $r$, so the recipe stays acceptable while $r_{\rm lo}\le kr\le r_{\rm hi}$. For $r=5/3$ this permits $b/a$ to be between 1.25% lower and 7.3% higher than assumed. The shortest recipe can therefore sit close to an edge.

The cure is to shrink the window before the search. To tolerate every relative error of $b/a$ between $-\eta$ and $+\eta$, require $(1-\eta)r\ge r_{\rm lo}$ and $(1+\eta)r\le r_{\rm hi}$, or

$$\frac{r_{\rm lo}}{1-\eta}\le r\le\frac{r_{\rm hi}}{1+\eta}. \qquad (9)$$

For $\eta=0.02$ this is the interval from 1.6795 to 1.7539. It excludes $5/3$, and the next mediant, $7/4$, is accepted. Three more cycles buy the margin.

The interval (9) is empty when its lower end exceeds its upper end. Solving for equality gives the largest error that any recipe can cover:

$$\eta_{\rm max}=\frac{r_{\rm hi}-r_{\rm lo}}{r_{\rm hi}+r_{\rm lo}}=\frac{0.1431}{3.4349}=0.042.$$

With a calibration uncertainty of 5% in either direction, no supercycle can guarantee the stated tolerance. Better calibration or a wider tolerance is then needed, not a longer recipe.

## When the ratio is not enough

The main assumption is that a cycle deposits the same amount on either oxide. Suppose instead that the first cycle after each change of oxide is altered by the relative amount $e_A$ or $e_B$. If each oxide occurs in $s$ separate runs per supercycle, the effective numbers of cycles are $m+se_A$ and $n+se_B$. To first order the logarithm of their ratio changes by $s(e_B/n-e_A/m)$, and the argument behind (8) gives

$$\Delta x\simeq s\,x(1-x)\left(\frac{e_B}{n}-\frac{e_A}{m}\right). \qquad (10)$$

Take $e_A=+0.10$ for HfO$_2$ and $e_B=-0.10$ for ZrO$_2$, values assumed for illustration. With all HfO$_2$ cycles together and all ZrO$_2$ cycles together, $s=1$ and

$$\Delta x\simeq0.2413\,(-0.0200-0.0333)=-0.0129.$$

A pulse-by-pulse count gives $-0.0128$ and $x=0.580$, outside the tolerance. If the same eight cycles are interleaved in three runs of each oxide, the count gives $-0.038$ and $x=0.555$. Interleaving leaves (1) unchanged but multiplies the interface correction. The signs matter: if both first cycles are 10% low, the block order shifts by only $+0.003$, since the two losses partly cancel. Equal signs are not always harmless: if both are 10% high, the shift of $-0.003$ gives $x=0.5899$, just outside the tolerance, because the recipe sits near the lower edge.

The failure goes deeper than a shifted number. For the block order the composition now depends on

$$\frac{n+e_B}{m+e_A},$$

which changes when $m$ and $n$ are both doubled, unless $e_B/n=e_A/m$. With the assumed values, one HfO$_2$ and two ZrO$_2$ cycles give $x=0.602$, which is acceptable. Two and four give $x=0.619$, which is not. The ratio is the same, so a search on the ratio cannot tell them apart.

The remedy is to scan the totals $N=2,3,4,\ldots$, test every $n$ from 1 to $N-1$ with the corrected prediction, and stop at the first total with an acceptable pair. Here that yields the three-cycle recipe $1{:}2$, which the uncorrected model rejected. For long blocks the fixed corrections are diluted, so a window of positive width is eventually reached. The scan costs more than the walk, but it does not need the ratio property.

## Fitting the supercycle into a finite film

The eight-cycle supercycle is $3\times0.100+5\times0.085=0.725$ nm thick. Fourteen repeats, or 112 cycles, give 10.15 nm, the first whole number of supercycles to reach 10 nm.

Stopping inside the last supercycle changes the average composition. The worst point is after its three HfO$_2$ cycles, where the shift is $-0.018$. For $K$ planned repeats, the film then contains $Km$ HfO$_2$ cycles but only $(K-1)n$ ZrO$_2$ cycles. The ratio is reduced by the factor $(K-1)/K$, and (8) gives

$$\Delta x\simeq-x(1-x)\ln\frac{K}{K-1}\simeq-\frac{x(1-x)}{K}.$$

If growth may stop inside a supercycle run in block order, this is a reason to want a short one in a thin film. The estimate belongs to the block order: with the cycles spread as evenly as possible, the worst stop in the last supercycle shifts the composition by about $-0.008$ for the eight-cycle and the 27-cycle recipe alike, at the price of more interfaces. For the 27-cycle recipe $17/10$, five repeats are needed to reach 10 nm, and a stop after the ten HfO$_2$ cycles of the fifth would shift the composition by about $-0.055$. That worst point lies at 10.78 nm, past the target. If growth stops as soon as 10 nm is reached, the shift is $-0.0175$ for this recipe and $-0.0035$ for the eight-cycle one. Ending on a whole supercycle removes this error in either case, but the thickness then comes in steps of one supercycle: the choices around 10 nm are 9.78 and 12.2 nm for the 27-cycle recipe, and 9.4 and 10.15 nm for the eight-cycle one.

A loss at the substrate is not removed in that way. If the first three HfO$_2$ cycles deposit nothing, an assumed case, the film average rises by 0.018 to 0.611, just outside the tolerance.

## The model beside a real film

Hafnium-zirconium oxide films of roughly this thickness are used as capacitor dielectrics, and growth near 0.1 nm per cycle is a reasonable rough value for both oxides. The densities are likewise rough film values. They serve to set the scale, and they are rougher than the 1.25% margin of the recipe. A ZrO$_2$ density of 5.5 instead of 5.6 g/cm$^3$ lowers the composition of the eight-cycle recipe to 0.589 and changes the shortest recipe to 4 HfO$_2$ and 7 ZrO$_2$ cycles; an HfO$_2$ density of 9.5 g/cm$^3$ also gives 4 and 7, and equal growth of 0.100 nm per cycle gives 2 and 3. A production recipe needs $a$ and $b$ measured on the reactor and at the temperature of use. The assumption most open to doubt is growth independent of the surface. The two blocks are 0.300 and 0.425 nm thick, while the mean metal spacing, taken as the inverse cube root of the metal density, is about 0.33 nm. Each block is thus about one metal spacing thick, and most cycles may meet a mixed surface. A correction confined to the first cycle could then be too small; this is a conjecture, not a result of the model. Even the assumed 10% changes moved the composition by 0.013 to 0.038 when their signs were opposite, more than the tolerance. A measured composition of the actual supercycle, in its actual order, should therefore decide whether the recipe is kept. The prediction concerns the average metal fraction and says nothing about crystal phase, mixing in depth or electrical behaviour.

The numerical output lists the inputs, the steps of the walk and the main results.

## Calculated quantities

```
HfO2 growth 0.100, ZrO2 growth 0.085 nm/cycle
HfO2 density 9.3, ZrO2 density 5.6 g/cm3
HfO2 molar mass 210.488, ZrO2 123.222 g/mol
Metal density: Hf 26.608, Zr 27.368 nm^-3
Atoms per cycle: Hf a=2.6608, Zr b=2.3263 nm^-2
a/b = 1.14377 (no unit)
Target Zr fraction 0.600, tolerance 0.010
Ratio window 1.64591 to 1.78897, target ratio 1.71565
Node Zr/Hf cycles 1/1: x=0.46647, too little Zr
Node Zr/Hf cycles 2/1: x=0.63618, too much Zr
Node Zr/Hf cycles 3/2: x=0.56737, too little Zr
Node Zr/Hf cycles 5/3: x=0.59303, accepted
Shortest recipe: 3 HfO2 + 5 ZrO2 = 8 cycles
Predicted x=0.59303, deviation -0.00697
Cycle-fraction window width 0.01939, length bound 52 cycles
Tolerance 0.05: 1 HfO2 + 2 ZrO2 = 3 cycles, x=0.636180, 2 nodes
Tolerance 0.01: 3 HfO2 + 5 ZrO2 = 8 cycles, x=0.593029, 4 nodes
Tolerance 0.005: 4 HfO2 + 7 ZrO2 = 11 cycles, x=0.604748, 5 nodes
Tolerance 0.002: 7 HfO2 + 12 ZrO2 = 19 cycles, x=0.599809, 6 nodes
Tolerance 0.0001: 74 HfO2 + 127 ZrO2 = 201 cycles, x=0.600079, 16 nodes
b/a error +5.0%: x shift +0.01172, estimate +0.01178
Allowed b/a error: -1.25% to +7.34%
Assumed first-cycle change: Hf +10%, Zr -10%
block HHHZZZZZ: 1 run(s) of each oxide, x=0.58018, shift -0.01285, estimate -0.01287
interleaved HZHZZHZZ: 3 run(s) of each oxide, x=0.55461, shift -0.03842, estimate -0.03862
Both first cycles -10%, block: x=0.59633, shift +0.00330
Scan with first-cycle changes: 1 HfO2 + 2 ZrO2, x=0.60162
Same ratio, doubled blocks 2 + 4: x=0.61886, in tolerance: False
Layers: HfO2 0.300 nm, ZrO2 0.425 nm, supercycle 0.725 nm
Mean metal spacing: HfO2 0.335 nm, ZrO2 0.332 nm
Film target 10.0 nm: 14 supercycles, 112 cycles, 10.150 nm
Worst stop in last supercycle: after 3 of 8 cycles, x shift -0.01800
First 3 HfO2 cycles lost on substrate: x=0.61078, shift +0.01776
Random comparisons passed: 100 cases, 4166 acceptable pairs checked for separate minimality
```
